**Fourier propagation of surface states into the vacuum**

Above a plane z0 beyond which the potential vanishes, each lateral coefficient c_G of a surface state decays as exp[−κ_G(z−z0)], with κ_G = √(2|E| + |k+G|²) in Hartree atomic units. Here k is the Bloch vector, G a lateral reciprocal vector and E the energy relative to the vacuum level. The program compares this law with a plane-wave and finite-difference reference for a square layer of Gaussian wells, and uses it to repair a state expanded in localized Gaussians. It asserts the propagation law at a general k, the error law for two components, the corrugation formula, and the agreement of the Whittaker form for an image potential with direct integration. At 0.60 nm above an atom the raw density is 2.5×10⁻⁵ of the reference, and the repaired density is 0.945 of it. The corrugation there is 3.0 pm in the reference, 38 pm in the raw state and 4.3 pm after repair. The remaining excess comes from the localized coefficients on the matching plane, which the repair cannot correct. The program also prints the effect of the plane's position and the sizes of several neglected effects.

## Check in Python

```python
# Result under test: above a plane z0 where the potential has vanished, a surface
# state of Bloch vector k and energy E (vacuum level = 0) is
#   psi(r,z) = sum_G c_G exp(i(k+G).r) exp(-kappa_G (z-z0)),
#   kappa_G  = sqrt(2|E| + |k+G|^2)            (Hartree atomic units),
# with c_G the lateral Fourier coefficients of exp(-ik.r) psi on that plane.
# This repairs the tail of a state expanded in localized Gaussians.
# Model: square layer of wells -depth*exp(-|r-R|^2/radius^2), mirror plane z=0.
# Reference: lateral plane waves and finite differences in z.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, toeplitz
from scipy.optimize import brentq

HARTREE_EV = const.physical_constants['Hartree energy in eV'][0]
NM = 1e-9 / const.physical_constants['Bohr radius'][0]   # one nm in bohr

period = 0.40 * NM
radius = 0.08 * NM
binding = 4.5 / HARTREE_EV
plane = 0.20 * NM
tip = 0.60 * NM
area = period**2
g = 2 * np.pi / period

# lateral reciprocal vectors and half-space grid for states even in z
m_max = 5
G = g * np.array([(i, j) for i in range(-m_max, m_max + 1)
                  for j in range(-m_max, m_max + 1)], float)
n_z = 200
h = 0.01 * NM
z = (np.arange(n_z) + 0.5) * h
column = np.zeros(2 * n_z)
column[:4] = np.array([-49 / 18, 3 / 2, -3 / 20, 1 / 90]) / h**2
full = toeplitz(column)
second_derivative = full[n_z:, n_z:] + full[n_z:, :n_z][:, ::-1]

difference2 = ((G[:, None, :] - G[None, :, :])**2).sum(axis=2)
well_lateral = np.pi * radius**2 / area * np.exp(-difference2 * radius**2 / 4)
well_normal = np.exp(-z**2 / radius**2)


def apply_well(c):
    """Unit-depth attractive well (positive sign) acting on components c[G,z]."""
    return (well_lateral @ c) * well_normal


def reference_state(k):
    """Well depth that binds the lowest even state at -binding, and the state."""
    q2 = ((G + k)**2).sum(axis=1)
    operator = (-0.5 * second_derivative[None, :, :]
                + (0.5 * q2 + binding)[:, None, None] * np.eye(n_z))
    green = np.linalg.inv(operator)

    def step(c):
        return np.matmul(green, apply_well(c)[:, :, None])[:, :, 0]

    c = np.exp(-q2 / 2)[:, None] * np.exp(-z**2 / 4)[None, :]
    for _ in range(120):
        c = step(c)
        c /= np.linalg.norm(c)
    image = step(c)
    strength = np.sum(c * image)
    residual = np.linalg.norm(image - strength * c) / strength
    assert residual < 1e-7
    c /= np.sqrt(2 * h * area * np.sum(c**2))
    return 1 / strength, CubicSpline(z, c.T)


def kappa(energy, q2):
    return np.sqrt(-2 * energy + q2)


# ---- propagation law at a general Bloch vector --------------------------------
k_general = g * np.array([0.3, 0.1])
depth_k, state_k = reference_state(k_general)
q2_k = ((G + k_general)**2).sum(axis=1)
points = period * np.array([(0, 0), (0.5, 0), (0.5, 0.5), (0.2, 0.35), (0.8, 0.1)])
waves = np.exp(1j * points @ (G + k_general).T)
true_k = waves @ state_k(tip)
gap = tip - plane
good_k = waves @ (state_k(plane) * np.exp(-kappa(-binding, q2_k) * gap))
bad_k = waves @ (state_k(plane) * np.exp(-kappa(-binding, 0) * gap))
scale_k = np.max(np.abs(true_k))
error_good = np.max(np.abs(good_k - true_k)) / scale_k
error_bad = np.max(np.abs(bad_k - true_k)) / scale_k
assert error_good < 0.01
assert error_bad > 0.10

# ---- zone-centre state: reference and localized-basis versions ----------------
depth, reference = reference_state(np.zeros(2))
G2 = (G**2).sum(axis=1)
exponents = [0.10, 0.20, 0.40, 0.80]
basis = [(alpha, power) for alpha in exponents for power in (0, 2)]


def basis_components(alpha, power, height):
    """Fourier components of the lattice sum of z^power exp(-alpha r^2)."""
    lateral = np.pi / (alpha * area) * np.exp(-G2 / (4 * alpha))
    height = np.atleast_1d(height)
    return lateral[:, None] * (height**power * np.exp(-alpha * height**2))[None, :]


functions = [basis_components(alpha, power, z) for alpha, power in basis]
acted = [-0.5 * f @ second_derivative.T + 0.5 * G2[:, None] * f
         - depth * apply_well(f) for f in functions]
weight = 2 * h * area
overlap = weight * np.array([[np.sum(a * b) for b in functions] for a in functions])
hamiltonian = weight * np.array([[np.sum(a * b) for b in acted] for a in functions])
hamiltonian = 0.5 * (hamiltonian + hamiltonian.T)
energies, vectors = eigh(hamiltonian, overlap)
energy_local = energies[0]
coefficients = vectors[:, 0]
assert -binding - 1e-9 < energy_local < 0

sites = period * np.arange(-6, 7)


def raw_psi(x, y, height):
    """Localized-basis wave function from its real-space lattice sum."""
    total = 0.0
    for value, (alpha, power) in zip(coefficients, basis):
        sum_x = np.exp(-alpha * (x - sites)**2).sum()
        sum_y = np.exp(-alpha * (y - sites)**2).sum()
        total += value * sum_x * sum_y * height**power * np.exp(-alpha * height**2)
    return total


if raw_psi(0, 0, plane) < 0:
    coefficients = -coefficients

n_mesh = 24
mesh = period * np.arange(n_mesh) / n_mesh
order = np.fft.fftfreq(n_mesh, 1 / n_mesh)
mesh_gx, mesh_gy = np.meshgrid(g * order, g * order, indexing='ij')
mesh_kappa = kappa(energy_local, mesh_gx**2 + mesh_gy**2)


def plane_transform(height):
    values = np.array([[raw_psi(x, y, height) for y in mesh] for x in mesh])
    return np.fft.fft2(values) / n_mesh**2


def propagate(c_plane, x, y, distance):
    phase = np.exp(1j * (mesh_gx * x + mesh_gy * y))
    return np.sum(c_plane * phase * np.exp(-mesh_kappa * distance)).real


c_fft = plane_transform(plane)
c_poisson = sum(value * basis_components(alpha, power, plane)[:, 0]
                for value, (alpha, power) in zip(coefficients, basis))
index = np.rint(G / g).astype(int)
assert np.max(np.abs(c_fft[index[:, 0], index[:, 1]] - c_poisson)) \
    < 1e-8 * np.max(np.abs(c_poisson))


def repaired_psi(x, y, height):
    return propagate(c_fft, x, y, height - plane)


def reference_psi(x, y, height):
    return np.sum(reference(height) * np.cos(G @ np.array([x, y])))


# ---- densities above an atom ---------------------------------------------------
heights_nm = [0.4, 0.6, 0.8, 1.0]
density_rows = []
for height_nm in heights_nm:
    height = height_nm * NM
    true = reference_psi(0, 0, height)**2
    density_rows.append((height_nm, true * NM**3, raw_psi(0, 0, height)**2 / true,
                         repaired_psi(0, 0, height)**2 / true))
assert density_rows[1][2] < 0.1 and density_rows[3][2] < 1e-3
assert abs(density_rows[1][3] - 1) < 0.3

# ---- error law for the two leading components ----------------------------------
i0 = int(np.argmin(G2))
i1 = int(np.where((index[:, 0] == 1) & (index[:, 1] == 0))[0][0])
law_rows = []
for name, i, c_plane in (('G=0', i0, c_fft[0, 0].real), ('G=g', i1, c_fft[1, 0].real)):
    used = kappa(energy_local, G2[i])
    exact = kappa(-binding, G2[i])
    at_plane = c_plane / reference(plane)[i]
    at_tip = c_plane * np.exp(-used * gap) / reference(tip)[i]
    predicted = at_plane * np.exp(-(used - exact) * gap)
    assert abs(at_tip / predicted - 1) < 0.02
    law_rows.append((name, at_plane, at_tip, predicted))

# ---- constant-density corrugation ----------------------------------------------


def corrugation(psi, top_height):
    """Contour height over an atom minus that over the hollow."""
    target = psi(0, 0, top_height)**2

    def mismatch(height):
        return np.log(psi(period / 2, period / 2, height)**2 / target)

    return top_height - brentq(mismatch, top_height - 0.2 * NM, top_height)


corrugation_rows = []
ratio_plane = (c_fft[1, 0] / c_fft[0, 0]).real
kappa0 = kappa(energy_local, 0)
kappa1 = kappa(energy_local, g**2)
for height_nm in (0.6, 0.8):
    height = height_nm * NM
    true, raw, fixed = [corrugation(f, height)
                        for f in (reference_psi, raw_psi, repaired_psi)]
    middle = height - fixed / 2
    formula = 8 * ratio_plane * np.exp(-(kappa1 - kappa0) * (middle - plane)) / kappa0
    assert abs(formula / fixed - 1) < 0.03
    assert abs(fixed - true) < 0.1 * abs(raw - true)
    corrugation_rows.append([height_nm] + [1000 * v / NM
                                           for v in (true, raw, fixed, formula)])
assert (corrugation_rows[1][2] / corrugation_rows[0][2]
        > 2 * corrugation_rows[1][1] / corrugation_rows[0][1])

# ---- choice of the matching plane ----------------------------------------------
scan = []
true_tip = reference_psi(0, 0, tip)**2
for plane_nm in (0.05, 0.10, 0.15, 0.20, 0.25, 0.30, 0.45):
    p = plane_nm * NM
    from_reference = np.sum(reference(p) * np.exp(-kappa(-binding, G2) * (tip - p)))**2
    from_local = propagate(plane_transform(p), 0, 0, tip - p)**2
    scan.append((plane_nm, 100 * (from_reference / true_tip - 1),
                 100 * (from_local / true_tip - 1)))
assert abs(scan[0][1]) > 10 * abs(scan[3][1])
assert abs(scan[-1][2]) > 2 * abs(scan[3][2])

# ---- size of neglected effects over the gap ------------------------------------


def log_decay(k_squared, start, end):
    """Integral of -psi'/psi for the decaying solution of psi'' = k_squared psi."""
    def slope(position, y):
        return [y[0]**2 - k_squared(position), y[0]]
    far = end + 40
    options = dict(rtol=1e-9, atol=1e-11)
    outer = solve_ivp(slope, (far, end), [np.sqrt(k_squared(far)), 0], **options)
    inner = solve_ivp(slope, (end, start), [outer.y[0, -1], 0], **options)
    return -inner.y[1, -1]


image_plane = 0.10 * NM
image_gain = []
for q2 in (0.0, g**2):
    kap = kappa(-binding, q2)
    numeric = log_decay(lambda s: kap**2 - 0.5 / (s - image_plane), plane, tip)
    w = [mp.whitw(1 / (4 * kap), 0.5, 2 * kap * (s - image_plane)) for s in (plane, tip)]
    closed = float(mp.re(mp.log(w[0] / w[1])))
    assert abs(numeric - closed) < 1e-5
    image_gain.append(np.exp(kap * gap - closed))

kap0 = kappa(-binding, 0)
bias = 0.1 / HARTREE_EV
tilted = log_decay(lambda s: kap0**2 - 2 * bias * np.clip((s - plane) / gap, 0, 1),
                   plane, tip)
bias_gain = np.exp(2 * (kap0 * gap - tilted))
level_gain = np.exp(2 * gap * (kap0 - kappa(-binding + 0.1 / HARTREE_EV, 0)))
thermal_ev = const.k * 300 / const.e
thermal_gain = np.exp(2 * gap * (kap0 - kappa(-binding + thermal_ev / HARTREE_EV, 0)))
edge_weight = np.exp(2 * gap * (kap0 - kappa(-binding, (g / 2)**2)))

# ---- output ----------------------------------------------------------------------
print(f'lattice period {period/NM:.2f} nm, well radius {radius/NM:.2f} nm')
print(f'matching plane {plane/NM:.2f} nm, tip centre {tip/NM:.2f} nm')
print(f'reference energy {-binding*HARTREE_EV:.3f} eV')
print(f'well depth at k=0: {depth*HARTREE_EV:.2f} eV')
print(f'localized-basis energy {energy_local*HARTREE_EV:.4f} eV')
print(f'shortest reciprocal vector g {g*NM:.3f} 1/nm')
print(f'exact-energy kappa_0 {kap0*NM:.3f}, kappa_1 {kappa(-binding, g**2)*NM:.3f} 1/nm')
print(f'local-energy kappa_0 {kappa0*NM:.3f}, kappa_1 {kappa1*NM:.3f} 1/nm')
print(f'c_0 on plane, localized {c_fft[0,0].real*NM**1.5:.4f} nm^-1.5')
print(f'c_1/c_0 on plane: localized {ratio_plane:.4f}, '
      f'reference {reference(plane)[i1]/reference(plane)[i0]:.4f}')
print('General k = (0.3, 0.1) g, propagated from reference plane data')
print(f'  well depth {depth_k*HARTREE_EV:.2f} eV')
print(f'  largest error, full kappa_G {100*error_good:.3f} %')
print(f'  largest error, lateral momentum dropped {100*error_bad:.1f} %')
print('Density above atom: height nm, true nm^-3, raw/true, repaired/true')
for row in density_rows:
    print(f'  {row[0]:.1f}  {row[1]:.3e}  {row[2]:.2e}  {row[3]:.4f}')
print('Component ratio repaired/true: on plane, at tip, error law')
for row in law_rows:
    print(f'  {row[0]}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}')
print('Corrugation pm: height nm, true, raw, repaired, formula')
for row in corrugation_rows:
    print('  {:.1f}  {:.3f}  {:.2f}  {:.3f}  {:.3f}'.format(*row))
print('Density error at tip %: plane nm, reference data, localized data')
for row in scan:
    print(f'  {row[0]:.2f}  {row[1]:.3f}  {row[2]:.2f}')
print('Neglected effects over the gap, plane values held fixed')
print(f'  image plane assumed at {image_plane/NM:.2f} nm')
print(f'  image potential: density factor, G=0 {image_gain[0]**2:.3f}')
print(f'  image potential: factor on c_1/c_0 {image_gain[1]/image_gain[0]:.3f}')
print(f'  barrier lowered linearly over gap, by 0.1 eV at tip and beyond: density factor {bias_gain:.4f}')
print(f'  vacuum level 0.1 eV too low: density factor {level_gain:.4f}')
print(f'  thermal energy at 300 K {thermal_ev:.4f} eV: density factor {thermal_gain:.4f}')
print(f'  density decay weight of |k|=g/2 relative to k=0: {edge_weight:.4f}')
print('finished without a failed check')
```

It prints:

```
lattice period 0.40 nm, well radius 0.08 nm
matching plane 0.20 nm, tip centre 0.60 nm
reference energy -4.500 eV
well depth at k=0: 34.86 eV
localized-basis energy -4.4861 eV
shortest reciprocal vector g 15.708 1/nm
exact-energy kappa_0 10.868, kappa_1 19.101 1/nm
local-energy kappa_0 10.851, kappa_1 19.092 1/nm
c_0 on plane, localized 0.8907 nm^-1.5
c_1/c_0 on plane: localized 0.1558, reference 0.1090
General k = (0.3, 0.1) g, propagated from reference plane data
  well depth 35.75 eV
  largest error, full kappa_G 0.006 %
  largest error, lateral momentum dropped 168.0 %
Density above atom: height nm, true nm^-3, raw/true, repaired/true
  0.4  1.329e-02  1.48e-01  0.9841
  0.6  1.494e-04  2.52e-05  0.9446
  0.8  1.882e-06  1.05e-11  0.9409
  1.0  2.424e-08  1.21e-20  0.9452
Component ratio repaired/true: on plane, at tip, error law
  G=0  0.9590  0.9655  0.9655
  G=g  1.3709  1.3757  1.3761
Corrugation pm: height nm, true, raw, repaired, formula
  0.6  3.015  38.14  4.328  4.328
  0.8  0.575  27.48  0.821  0.821
Density error at tip %: plane nm, reference data, localized data
  0.05  -21.193  -20.06
  0.10  -3.297  -3.49
  0.15  -0.255  -3.61
  0.20  -0.010  -5.54
  0.25  -0.000  -19.80
  0.30  -0.000  -49.93
  0.45  -0.000  -98.55
Neglected effects over the gap, plane values held fixed
  image plane assumed at 0.10 nm
  image potential: density factor, G=0 3.512
  image potential: factor on c_1/c_0 0.769
  barrier lowered linearly over gap, by 0.1 eV at tip and beyond: density factor 1.0602
  vacuum level 0.1 eV too low: density factor 1.1020
  thermal energy at 300 K 0.0259 eV: density factor 1.0253
  density decay weight of |k|=g/2 relative to k=0: 0.1310
finished without a failed check
```
